# Line Minimization of a Single Kohn-Sham Band: Curvature and Optimal Angle: a numerical check

```python
"""Line minimization of one Kohn-Sham band, tested on the BH molecule (LDA).

Result under test: on the arc psi(theta) = psi cos(theta) + phi sin(theta),
with phi normalized and orthogonal to all occupied bands,
  E'  = 2 f Re<phi|H|psi>
  E'' = 2 f (<phi|H|phi> - <psi|H|psi>) + integral n' K n',
  n'  = 2 f Re(psi* phi),  K = Coulomb + xc kernel,
and the one-harmonic estimate of the minimum is
  theta = atan2(-2 E', E'') / 2.
Its defect is D = E''' + 4 E' = 3 (n'|K|n'') + third xc derivative term.
f: occupation (2); H: Kohn-Sham matrix; C: columns are occupied bands.
Basis: orthonormal eigenfunctions of the kinetic energy. Hartree atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
F = 2.0
NOCC = 3
BOND = 2.3
XC = "lda,pw"

mol = gto.M(atom=[["B", (0, 0, 0)], ["H", (0, 0, BOND)]],
            basis="cc-pvtz", unit="Bohr", verbose=0)
overlap = mol.intor("int1e_ovlp")
kin_ao = mol.intor("int1e_kin")
kin, X = eigh(kin_ao, overlap)
nbas = len(kin)
hcore = X.T @ (kin_ao + mol.intor("int1e_nuc")) @ X
coulomb = ao2mo.kernel(mol.intor("int2e", aosym="s8"), X, compact=False)
coulomb = np.asarray(coulomb).reshape(nbas**2, nbas**2)
grid = dft.gen_grid.Grids(mol)
grid.level = 2
grid.build()
weight = grid.weights
basis_r = dft.numint.eval_ao(mol, grid.coords) @ X
e_nuc = mol.energy_nuc()


def density(C):
    return F * np.sum(np.abs(basis_r @ C)**2, axis=1)


def energy_parts(C):
    """One-electron, Hartree and xc energies from their definitions."""
    dm = F * (C @ C.conj().T).real
    rho = density(C)
    exc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=1)[0]
    hartree = 0.5 * dm.ravel() @ (coulomb @ dm.ravel())
    return np.array([np.sum(hcore * dm), hartree, weight @ (rho * exc)])


def energy(C):
    return energy_parts(C).sum() + e_nuc


def evaluate(C):
    """Total energy, Kohn-Sham matrix, second and third xc derivatives."""
    dm = F * (C @ C.conj().T).real
    rho = density(C)
    exc, vxc, fxc, kxc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=3)
    J = (coulomb @ dm.ravel()).reshape(nbas, nbas)
    V = basis_r.T @ ((weight * vxc[0])[:, None] * basis_r)
    total = np.sum((hcore + 0.5 * J) * dm) + weight @ (rho * exc) + e_nuc
    return total, hcore + J + V, fxc[0], kxc[0]


def slope_curvature(C, m, phi, state):
    """E' and the fixed-H, Hartree-kernel and xc-kernel parts of E''."""
    H, fxc = state[1], state[2]
    psi = C[:, m]
    slope = 2 * F * np.vdot(phi, H @ psi).real
    fixed = 2 * F * (np.vdot(phi, H @ phi) - np.vdot(psi, H @ psi)).real
    dm1 = 2 * F * np.outer(psi, phi.conj()).real
    dm1 = 0.5 * (dm1 + dm1.T)
    n1 = 2 * F * ((basis_r @ psi).conj() * (basis_r @ phi)).real
    hartree = dm1.ravel() @ (coulomb @ dm1.ravel())
    return slope, np.array([fixed, hartree, weight @ (fxc * n1**2)])


def model_defect(C, m, phi, state):
    """D = E''' + 4 E' from the kernels (real orbitals)."""
    fxc, kxc = state[2], state[3]
    psi = C[:, m]
    dm1 = F * (np.outer(psi, phi) + np.outer(phi, psi))
    dm2 = 2 * F * (np.outer(phi, phi) - np.outer(psi, psi))
    psi_r, phi_r = basis_r @ psi, basis_r @ phi
    n1 = 2 * F * psi_r * phi_r
    n2 = 2 * F * (phi_r**2 - psi_r**2)
    pair = dm1.ravel() @ (coulomb @ dm2.ravel()) + weight @ (fxc * n1 * n2)
    return 3 * pair + weight @ (kxc * n1**3)


def best_angle(slope, curvature):
    return 0.5 * np.arctan2(-2 * slope, curvature)


def arc(C, m, phi, theta):
    """Orbitals at angle theta and the unit tangent of the arc there."""
    new = C.copy()
    new[:, m] = np.cos(theta) * C[:, m] + np.sin(theta) * phi
    return new, np.cos(theta) * phi - np.sin(theta) * C[:, m]


def project_out(C, v):
    return v - C @ (C.conj().T @ v)


def precondition(psi, v):
    x = kin / np.sum(kin * psi**2)
    p = 27 + 18 * x + 12 * x**2 + 8 * x**3
    return p / (p + 16 * x**4) * v


def canonical(C):
    H = evaluate(C)[1]
    return C @ np.linalg.eigh(C.T @ H @ C)[1]


# Starting orbitals: leading natural orbitals of superposed atomic densities
dm_atoms = np.asarray(scf.hf.init_guess_by_minao(mol))
natural = np.linalg.eigh(X.T @ overlap @ dm_atoms @ overlap @ X)[1]
C0 = canonical(natural[:, ::-1][:, :NOCC].copy())

# Test: slope and curvature for complex orbitals, by finite differences
rng = np.random.default_rng(7)
damp = 1 / (1 + kin)**2


def random_complex(columns):
    z = rng.normal(size=(nbas, columns)) + 1j * rng.normal(size=(nbas, columns))
    return damp[:, None] * z


Cz = np.linalg.qr(C0 + 0.1 * random_complex(NOCC))[0]
phiz = project_out(Cz, random_complex(1)[:, 0])
phiz = project_out(Cz, phiz / np.linalg.norm(phiz))
phiz /= np.linalg.norm(phiz)
slope_z, parts_z = slope_curvature(Cz, 1, phiz, evaluate(Cz))
h = 0.01
e = [energy(arc(Cz, 1, phiz, k * h)[0]) for k in (-2, -1, 0, 1, 2)]
fd_slope_z = (e[0] - 8 * e[1] + 8 * e[3] - e[4]) / (12 * h)
fd_curv_z = (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h**2)
assert abs(fd_slope_z - slope_z) < 1e-5
assert abs(fd_curv_z - parts_z.sum()) < 1e-5
assert abs(parts_z[1:].sum()) > 1e-3   # the test can see the kernel terms

# Worked line: first preconditioned descent direction of the highest band
m = NOCC - 1
state0 = evaluate(C0)
E0, H0 = state0[:2]
psi0 = C0[:, m]
residual = -project_out(C0, H0 @ psi0)
phi0 = project_out(C0, precondition(psi0, residual))
phi0 /= np.linalg.norm(phi0)
slope0, parts0 = slope_curvature(C0, m, phi0, state0)
curv0 = parts0.sum()
theta0 = best_angle(slope0, curv0)
predicted = curv0 / 4 - np.hypot(curv0 / 4, slope0 / 2)
defect0 = model_defect(C0, m, phi0, state0)
assert slope0 < 0 and parts0[1] > 0 > parts0[2]

# Test: third-order defect against finite differences of the energy
e = {k: energy(arc(C0, m, phi0, k * h)[0]) for k in (-3, -2, -1, 1, 2, 3)}
third = (e[-3] - 8 * e[-2] + 13 * e[-1] - 13 * e[1] + 8 * e[2] - e[3]) / (8 * h**3)
fd_defect = third + 4 * slope0
assert abs(fd_defect - defect0) < 1e-3 * max(1, abs(defect0))

# Test: for fixed H the angle solves the 2x2 eigenproblem, on both branches
signs = []
for a, b in ((psi0, phi0), (phi0, psi0)):
    pair = np.column_stack([a, b])
    h2 = pair.T @ H0 @ pair
    low, high = np.linalg.eigvalsh(h2)
    s, c = 2 * F * h2[0, 1], 2 * F * (h2[1, 1] - h2[0, 0])
    t = best_angle(s, c)
    v = np.array([np.cos(t), np.sin(t)])
    assert abs(v @ h2 @ v - low) < 1e-10
    if c < 0:
        t = 0.5 * np.arctan(-2 * s / c)
        v = np.array([np.cos(t), np.sin(t)])
        assert abs(v @ h2 @ v - high) < 1e-10
    signs.append(np.sign(c))
assert sorted(signs) == [-1, 1]

# Test: harmonic content of each energy part over one full period
N = 16
samples = np.array([energy_parts(arc(C0, m, phi0, np.pi * j / N)[0])
                    for j in range(N)])
amp = 2 * np.abs(np.fft.rfft(samples, axis=0)) / N
amp_total = 2 * np.abs(np.fft.rfft(samples.sum(axis=1))) / N
assert amp[2:, 0].max() < 1e-10
assert amp[3:, 1].max() < 1e-10 and amp[2, 1] > 1e-6
assert amp[3, 2] > 1e-8


# Exact nearest line minimum from the root of the slope
def local_line(theta):
    C, tangent = arc(C0, m, phi0, theta)
    return slope_curvature(C, m, tangent, evaluate(C))


left, right = 0.0, np.pi / 48
while local_line(right)[0] < 0:
    left, right = right, right + np.pi / 48
    assert right < np.pi
theta_exact = brentq(lambda t: local_line(t)[0], left, right, xtol=1e-13)

# Test: quadratic law for the error of the predicted angle
eps = 0.01
estimates = []
for start in (theta_exact - eps, theta_exact + eps):
    s, p = local_line(start)
    estimates.append(best_angle(s, p.sum()))
error_coefficient = sum(estimates) / (2 * eps**2)
C_star, tangent_star = arc(C0, m, phi0, theta_exact)
defect_star = model_defect(C_star, m, tangent_star, evaluate(C_star))
curv_star = local_line(theta_exact)[1].sum()
law_coefficient = defect_star / (2 * curv_star)
assert abs(error_coefficient - law_coefficient) < 2e-3


def change(theta):
    return energy(arc(C0, m, phi0, theta)[0]) - E0


theta_fixed = best_angle(slope0, parts0[0])
theta_newton = -slope0 / curv0

# Reference ground state: repeated diagonalization with mixing
mixed = H0.copy()
for ref_iterations in range(1, 101):
    C_ref = np.linalg.eigh(mixed)[1][:, :NOCC]
    E_ref, H_ref = evaluate(C_ref)[:2]
    ref_residual = np.linalg.norm(project_out(C_ref, H_ref @ C_ref))
    if ref_residual < 1e-5:
        break
    mixed = 0.6 * mixed + 0.4 * H_ref
assert ref_residual < 1e-5

# Full band-by-band minimization with conjugate directions
C = C0.copy()
sweep_energy = [E0]
step_energy = []
for sweep in range(25):
    C = canonical(C)
    for band in range(NOCC):
        old_direction, old_norm = None, None
        for step in range(4):
            state = evaluate(C)
            step_energy.append(state[0])
            g = -project_out(C, state[1] @ C[:, band])
            if np.linalg.norm(g) < 1e-7:
                break
            d = project_out(C, precondition(C[:, band], g))
            norm = d @ g
            if old_direction is not None:
                d = d + norm / old_norm * old_direction
            d = project_out(C, d)
            old_direction, old_norm = d, norm
            phi = d / np.linalg.norm(d)
            s, p = slope_curvature(C, band, phi, state)
            C = arc(C, band, phi, best_angle(s, p.sum()))[0]
    sweep_energy.append(energy(C))
    if abs(sweep_energy[-1] - sweep_energy[-2]) < 1e-8:
        break
step_energy.append(sweep_energy[-1])
raised = int(np.sum(np.diff(step_energy) > 1e-10))
orthonormality = np.abs(C.T @ C - np.eye(NOCC)).max()
assert orthonormality < 1e-10
assert abs(sweep_energy[-1] - E_ref) < 1e-6

print(f"bond length: {BOND} bohr")
print(f"basis functions: {nbas}, occupied bands: {NOCC}")
print(f"grid points: {len(weight)}")
print(f"electrons on grid: {weight @ density(C0):.5f}")
print(f"largest basis kinetic energy: {kin[-1]:.1f} Ha")
print("Complex-orbital test")
print(f" E' formula, differences: {slope_z:.6f}, {fd_slope_z:.6f} Ha")
print(f" E'' formula, differences: {parts_z.sum():.6f}, {fd_curv_z:.6f} Ha")
print(f" kernel part of E'': {parts_z[1:].sum():.6f} Ha")
print("Worked line, highest band")
print(f" starting energy: {E0:.6f} Ha")
print(f" band kinetic energy: {np.sum(kin * psi0**2):.5f} Ha")
print(f" <psi|H|psi>: {psi0 @ H0 @ psi0:.6f} Ha")
print(f" <phi|H|phi>: {phi0 @ H0 @ phi0:.6f} Ha")
print(f" <phi|H|psi>: {phi0 @ H0 @ psi0:.6f} Ha")
print(f" E': {slope0:.6f} Ha")
print(f" E'' fixed-H part: {parts0[0]:.6f} Ha")
print(f" E'' Hartree part: {parts0[1]:.6f} Ha")
print(f" E'' xc part: {parts0[2]:.6f} Ha")
print(f" E'' total: {curv0:.6f} Ha")
print(f" model A, B: {-curv0 / 4:.6f}, {slope0 / 2:.6f} Ha")
print(f" predicted angle: {theta0:.6f} rad = {np.degrees(theta0):.3f} deg")
print(f" exact line minimum: {theta_exact:.6f} rad")
print(f" Newton angle: {theta_newton:.6f} rad")
print(f" angle without kernel: {theta_fixed:.6f} rad")
print(f" predicted energy change: {predicted:.6f} Ha")
print(f" true change, predicted angle: {change(theta0):.6f} Ha")
print(f"  the same: {change(theta0) * HARTREE_EV:.4f} eV")
print(f" change at exact minimum: {change(theta_exact):.6f} Ha")
print(f" change at Newton angle: {change(theta_newton):.6f} Ha")
print(f" change without kernel: {change(theta_fixed):.6f} Ha")
print(f" excess, predicted angle: {change(theta0) - change(theta_exact):.3e} Ha")
print(f" excess without kernel: {change(theta_fixed) - change(theta_exact):.3e} Ha")
print("Harmonic amplitudes (2, 4, 6 theta)")
print(" total: " + ", ".join(f"{a:.3e}" for a in amp_total[1:4]) + " Ha")
print(" Hartree: " + ", ".join(f"{a:.1e}" for a in amp[1:4, 1]) + " Ha")
print(" xc: " + ", ".join(f"{a:.1e}" for a in amp[1:4, 2]) + " Ha")
print("Defect of the one-harmonic model")
print(f" D at start, formula: {defect0:.5f} Ha")
print(f" D at start, differences: {fd_defect:.5f} Ha")
print(f" D at line minimum: {defect_star:.5f} Ha")
print(f" E'' at line minimum: {curv_star:.5f} Ha")
print(f" D/(2E''): {law_coefficient:.5f} per rad")
print(f" measured coefficient: {error_coefficient:.5f} per rad")
print("Full minimization, energy above reference")
for k in sorted({0, 1, 2, 3, 5, len(sweep_energy) - 1}):
    if k < len(sweep_energy):
        print(f" after sweep {k}: {sweep_energy[k] - E_ref:.2e} Ha")
print(f" line steps taken or skipped: {len(step_energy) - 1}, raising E: {raised}")
print(f" final energy: {sweep_energy[-1]:.6f} Ha")
print(f" reference energy: {E_ref:.6f} Ha")
print(f" reference diagonalizations: {ref_iterations}")
print(f" orthonormality error: {orthonormality:.1e}")
print("tests ok")
```

It prints:

```
bond length: 2.3 bohr
basis functions: 44, occupied bands: 3
grid points: 16584
electrons on grid: 6.00000
largest basis kinetic energy: 21.8 Ha
Complex-orbital test
 E' formula, differences: 0.086899, 0.086899 Ha
 E'' formula, differences: 3.007988, 3.007988 Ha
 kernel part of E'': 0.006865 Ha
Worked line, highest band
 starting energy: -24.835043 Ha
 band kinetic energy: 0.86770 Ha
 <psi|H|psi>: -0.146172 Ha
 <phi|H|phi>: 0.421113 Ha
 <phi|H|psi>: -0.198541 Ha
 E': -0.794165 Ha
 E'' fixed-H part: 2.269139 Ha
 E'' Hartree part: 1.454717 Ha
 E'' xc part: -0.437398 Ha
 E'' total: 3.286457 Ha
 model A, B: -0.821614, -0.397083 Ha
 predicted angle: 0.225098 rad = 12.897 deg
 exact line minimum: 0.234611 rad
 Newton angle: 0.241648 rad
 angle without kernel: 0.305353 rad
 predicted energy change: -0.090923 Ha
 true change, predicted angle: -0.092909 Ha
  the same: -2.5282 eV
 change at exact minimum: -0.093058 Ha
 change at Newton angle: -0.092977 Ha
 change without kernel: -0.085042 Ha
 excess, predicted angle: 1.484e-04 Ha
 excess without kernel: 8.016e-03 Ha
Harmonic amplitudes (2, 4, 6 theta)
 total: 7.075e-01, 5.969e-02, 1.754e-03 Ha
 Hartree: 3.2e-01, 7.9e-02, 1.1e-15 Ha
 xc: 1.6e-01, 1.9e-02, 1.8e-03 Ha
Defect of the one-harmonic model
 D at start, formula: -0.40182 Ha
 D at start, differences: -0.40182 Ha
 D at line minimum: -2.58772 Ha
 E'' at line minimum: 3.27161 Ha
 D/(2E''): -0.39548 per rad
 measured coefficient: -0.39536 per rad
Full minimization, energy above reference
 after sweep 0: 1.39e-01 Ha
 after sweep 1: 4.07e-03 Ha
 after sweep 2: 2.37e-05 Ha
 after sweep 3: 4.26e-08 Ha
 after sweep 5: -4.99e-11 Ha
 line steps taken or skipped: 60, raising E: 0
 final energy: -24.974034 Ha
 reference energy: -24.974034 Ha
 reference diagonalizations: 15
 orthonormality error: 1.3e-15
tests ok
```
